Lifetime Broadening and Subband Spacing in a 5 nm Oxide Film

**1. What dimensions fix**

A carrier drifting at speed v in a field F feels a mean friction force that balances eF. Since v = μF, the friction coefficient is

ζ = eF/v = e/μ,

with the unit kg/s. Let the width of a momentum state depend on ζ, on the effective mass m and on ħ. These three quantities form one energy, up to a pure number:

Γ = c₁ ħζ/m = c₁ ħe/(μm).

The spacing of the standing waves in a film of thickness L with impenetrable walls depends on ħ, m and L, which also form one energy:

Δ = c₂ ħ²/(mL²).

The ratio is therefore

Γ/Δ = (c₁/c₂) eL²/(ħμ).

The mass has cancelled. At a given mobility, a lighter carrier has a larger width and a larger spacing in the same proportion. What remains is to find c₁ and c₂, and then the first correction when the walls have finite height.

The band is taken as parabolic and isotropic, with m = 0.2 m₀, where m₀ is the free-electron mass. The mobility is 20 cm²/Vs and the thickness is 5 nm.

**2. The width: c₁ = 1**

Let each carrier collide at the rate 1/τ, and let θ be the angle through which a collision turns it. Collisions are taken as elastic, with a rate independent of energy. On average a collision keeps the fraction ⟨cos θ⟩ of the forward momentum, so momentum is lost at the rate (1 − ⟨cos θ⟩)/τ. In the steady state the gain from the field equals the loss:

eF = mv(1 − ⟨cos θ⟩)/τ.

Dividing by F and using v/F = μ gives

1/τ = e/[μm(1 − ⟨cos θ⟩)].

For isotropic scattering ⟨cos θ⟩ = 0, and τ = μm/e.

The probability of remaining in the state decays as exp(−t/τ). Probability is the square of the amplitude, so the amplitude decays as exp(−t/2τ). With x the energy measured from the level centre, the spectrum is

A(x) = (1/πħ) Re ∫₀^∞ exp(ixt/ħ − t/2τ) dt.

The integral equals 1/(1/2τ − ix/ħ), whose real part is (1/2τ)/[(1/2τ)² + (x/ħ)²]. Multiplying numerator and denominator by ħ² gives

A(x) = (1/π)(ħ/2τ)/[x² + (ħ/2τ)²].

This falls to half its peak at x = ±ħ/2τ. The full width at half maximum is therefore

Γ = ħ/τ = ħe/(μm), so c₁ = 1.

The numbers are

τ = (2.0×10⁻³ m²/Vs)(0.2 × 9.109×10⁻³¹ kg)/(1.602×10⁻¹⁹ C) = 2.27×10⁻¹⁵ s,

Γ = (6.582×10⁻¹⁶ eV s)/(2.274×10⁻¹⁵ s) = 0.289 eV.

The half width is 0.145 eV. The convention matters here, because the spacing found next lies between the half width and the full width.

If scattering favours small angles, mobility undercounts the collisions. For ⟨cos θ⟩ = 0.3 at the same mobility, the width rises to 0.289/0.7 = 0.41 eV. The isotropic value is thus a lower estimate when ⟨cos θ⟩ is positive.

**3. Leading order for the spacing: impenetrable walls**

The wave function must vanish at both faces, so a whole number n of half wavelengths fits into L:

kₙ = nπ/L, Eₙ = ħ²kₙ²/(2m) = n²E₁, E₁ = π²ħ²/(2mL²).

The first spacing is

Δ₀ = E₂ − E₁ = (4 − 1)E₁ = 3π²ħ²/(2mL²), so c₂ = 3π²/2.

With ħ²/(2m₀) = 0.0381 eV nm²,

E₁ = 0.0381 × 9.870/(0.2 × 25) = 0.0752 eV,

Δ₀ = 3 × 0.0752 = 0.226 eV.

The leading-order ratio is

R₀ = Γ/Δ₀ = 2eL²/(3π²ħμ) = 0.2894/0.2256 = 1.28.

The full width exceeds the first spacing by 28 per cent of that spacing. The higher spacings are Eₙ₊₁ − Eₙ = (2n + 1)E₁. The second is 5E₁ = 0.376 eV, which is larger than Γ, so the statement concerns the first spacing and not the whole ladder.

Setting R₀ = 1 gives two thresholds. At fixed thickness, the mobility at which width and spacing are equal is

μ* = 2eL²/(3π²ħ) = 25.7 cm²/Vs.

At fixed mobility, the corresponding thickness is

L* = √[3π²ħμ/(2e)] = 4.4 nm.

In this model a film thinner than L* has a spacing larger than Γ, provided that its mobility is still 20 cm²/Vs. If mobility falls as the film is thinned, Γ grows too. Since R₀ varies as L²/μ, the ratio then falls more slowly than L², and it does not fall at all if μ drops as fast as L².

**4. First correction: walls of finite height**

Let the potential energy be zero in the film and V outside, with the same mass on both sides. For a bound state define

k = √(2mE)/ħ, κ = √[2m(V − E)]/ħ, k₀ = √(2mV)/ħ,

so that k² + κ² = k₀². Put z = 0 at the middle of the film. The inner solutions are cos kz and sin kz, and the outer ones decay as exp(−κ|z|). Continuity of the wave function and of its slope at z = L/2 requires

tan(kL/2) = κ/k for even states,

−cot(kL/2) = κ/k for odd states.

Define φ = arcsin(k/k₀), with φ between 0 and π/2. Then sin φ = k/k₀ and cos φ = κ/k₀, so κ/k = cot φ. The even condition becomes tan(kL/2) = tan(π/2 − φ), which gives kL = π − 2φ plus a multiple of 2π. The odd condition becomes cot(kL/2) = cot(−φ), which gives kL = −2φ plus a multiple of 2π. Both are contained in

kL = nπ − 2 arcsin(k/k₀).

Let δ = 1/k₀ = ħ/√(2mV). For a state far below the barrier top, kδ is small and arcsin(kδ) = kδ + (kδ)³/6 + …, so

k(L + 2δ) = nπ − (kδ)³/3 − ….

If the cubic term is dropped, k = nπ/(L + 2δ). The film acts as if each wall stood back by δ, the decay length of a wave at energies far below V. The spacing becomes

Δ ≈ Δ₀/(1 + 2δ/L)² ≈ Δ₀(1 − 4δ/L),

and the ratio, to first order in δ/L, is

R ≈ R₀(1 + 4δ/L).

The correction is positive, so soft walls strengthen the inequality. It also brings the mass back, since δ depends on m.

The small parameter follows from dividing δ² = ħ²/(2mV) by L² and using the definition of E₁:

δ/L = (1/π)√(E₁/V).

For V = 2.0 eV this is √(0.0752/2.0)/π = 0.0617, so δ = 0.31 nm. The strict first-order result is

Δ ≈ 0.2256 × (1 − 0.247) = 0.170 eV.

The unexpanded form with thickness L + 2δ gives 0.2256/1.1234² = 0.179 eV. Numerical diagonalization of the same finite well gives 0.178 eV. Relative to that value, the hard-wall result is 27 per cent too large, the first-order result 4 per cent too small, and the effective-thickness form less than 1 per cent too large.

The last form does well because the next term in the matching condition is cubic. For n = 2, kδ = 2π × 0.309/5.62 = 0.345. The cubic term lowers k by the fraction 0.345³/(3 × 2π) = 0.002, and E₂ by twice that fraction, or about 0.001 eV. This accounts for most of the remaining difference.

With the diagonalized spacing, R = 0.2894/0.1777 = 1.63. The second spacing falls to 0.293 eV, which is only just above Γ. The threshold mobility at 5 nm rises to 20 × 1.63 = 33 cm²/Vs. The threshold thickness at 20 cm²/Vs follows from L + 2δ = 4.41 nm, which gives L = 3.8 nm. These figures depend on the assumed barrier. If the mass outside differs, the wave function and its slope divided by the mass are continuous. At V = 2 eV, barrier masses of 0.1 m₀ and 0.5 m₀ then give spacings of 0.189 and 0.160 eV, and R = 1.53 and 1.81. With equal masses and V = 1 eV the spacing is 0.161 eV.

**5. Exceeding the spacing is not the same as merging**

Take two Lorentzians of equal height and equal half width h = Γ/2, a distance Δ apart. Each has the shape g(u) = h²/(u² + h²), with second derivative

g″(u) = 2h²(3u² − h²)/(u² + h²)³.

At the midpoint, u = ±Δ/2 for the two curves. The sum has a minimum there if 3Δ²/4 > h², that is, if

Δ > Γ/√3 = 0.167 eV.

The hard-wall spacing of 0.226 eV satisfies this. The midpoint then lies about 5 per cent below the two maxima, so the peaks are nearly but not fully merged. With the 2 eV walls and equal masses, 0.178 eV is still just above the limit; a heavier barrier mass of 0.5 m₀ or a 1 eV wall puts the spacing below it.

If only the first two subbands are kept, the same sum describes, up to a constant factor, the slope of the film's density of states as a function of energy. Each sharp subband adds a constant step m/(πħ²), counting both spins. Broadening turns the step into a smooth rise whose slope is proportional to a Lorentzian. The first two rises therefore overlap strongly. The tails of the higher subbands tilt this curve. With hard walls a shallow minimum of the slope remains between the first two rises, but with the 2 eV walls the tilt removes it, even though the two-peak limit is just met. Equal widths in all subbands are assumed.

**6. Where the lifetime estimate becomes uncertain**

The balance in section 2 treats a carrier as a wave packet that travels freely between collisions. This is justified when k_F l ≫ 1, where k_F is the Fermi wavevector and l the mean free path. With one occupied subband and two spins, the sheet density is n_s = k_F²/(2π), so the Fermi energy above E₁ is

E_F = ħ²k_F²/(2m) = πħ²n_s/m.

Since l = ħk_Fτ/m,

k_F l = ħk_F²τ/m = 2E_Fτ/ħ = 2E_F/Γ.

For n_s = 10¹³ cm⁻², E_F = 0.120 eV and k_F l = 2 × 0.1197/0.2894 = 0.83. The mean free path is 1.0 nm, about a fifth of the film thickness. The condition k_F l ≫ 1 is thus not met. The value 0.29 eV is an order-of-magnitude estimate, and a margin of 28 or 63 per cent does not prove the ordering for a particular film. The estimate does support a weaker conclusion: width and first spacing are comparable, so sharp, well-separated subbands are a poor starting point at this mobility.

**7. Beside a real channel**

The parameters are rough values in the regime of an ultrathin In₂O₃ transistor channel at 300 K. One assumption that can fail in a real device is that every counted carrier moves freely. Suppose that a fraction f is mobile, that the rest is trapped, and that the mobility was obtained by dividing the sheet conductance by the total induced charge. The measured mobility is then f times the band mobility, and Γ is reduced by the factor f. The ordering then reverses below f = 20/25.7 = 0.78 for hard walls, or below f = 1/1.63 = 0.61 for the 2 eV walls. This factor does not carry over to other measurements: an ideal Hall mobility counts only the mobile carriers, and a mobility taken from the slope of current against gate voltage depends on how the mobile charge changes with that voltage. Trapping is not the only such effect: where grain-boundary barriers or percolation through a disordered film limit the current, the measured mobility also lies below the local band mobility, and ħe/(μm) overestimates the local width.

Other effects move the numbers as follows, each taken separately.

- **Gate charge.** For a relative permittivity of 9, the surface field is 2.0 MV/cm. With zero field at the back face and all carriers in the lowest subband, a self-consistent Hartree calculation (electrostatics only) gives a band bending of 0.39 eV across the hard-wall film. Yet the spacing changes merely from 0.226 to 0.222 eV. This small change was calculated for these parameters only. With the 2 eV walls, and with the film's permittivity used in the barriers too, the spacing is 0.179 eV. Exchange and correlation are left out of these values. In the local-density approximation they raise both spacings by about 0.01 eV, to 0.232 and 0.189 eV, so for hard walls even the sign of the small net change depends on the approximation. Both spacings stay below Γ.

- **Nonparabolicity.** Let E(1 + αE) = ħ²k²/(2m), with α = 0.5 eV⁻¹. Differentiating gives (1 + 2αE) dE/dk = ħ²k/m, so the transport mass ħ²k/(dE/dk) is m(1 + 2αE). At the Fermi energy, with the confinement energy included, it is 0.236 m₀. With this mass, which applies in the low-temperature limit, the width falls to 0.245 eV (thermal averaging at 300 K lowers it to about 0.242 eV), and the hard-wall spacing at zero in-plane wavevector falls to 0.193 eV. Their ratio, 1.27, hardly moves. At the Fermi wavevector the spacing is smaller, 0.178 eV, and the ratio rises to 1.38.

- **Thickness.** A change of ±0.25 nm at fixed mobility puts the hard-wall spacing between 0.205 and 0.250 eV, still below Γ.

- **Temperature.** The thermal energy is 0.026 eV, far below Γ. For sharp levels, 0.35 per cent of the carriers would occupy the second subband with hard walls, and about 2 per cent with the 2 eV walls. These figures leave out the occupation caused by broadening itself.

The numerical output below lists the values to more digits than the physical estimate warrants.

Numbers as computed

```
mobility: 20.0 cm2/Vs
effective mass: 0.20 m0
film thickness: 5.0 nm
lifetime tau: 2.274 fs
full width Gamma = hbar/tau: 0.2894 eV
half width hbar/(2 tau): 0.1447 eV
level E1: 0.0752 eV
level E2: 0.3008 eV
level E3: 0.6769 eV
first spacing E2-E1: 0.2256 eV
second spacing E3-E2: 0.3760 eV
finite-difference first spacing: 0.2256 eV
ratio Gamma/(E2-E1): 1.283 (no unit)
threshold mobility at this thickness: 25.66 cm2/Vs
threshold thickness at this mobility: 4.41 nm
spacing at which two peaks merge: 0.1671 eV
central dip below the two peaks: 5.27 percent
assumed mean cosine, forward case: 0.30 (no unit)
Gamma in the forward case: 0.4135 eV
sheet density: 1.0e+13 cm^-2
Fermi energy above E1: 0.1197 eV
Fermi wavevector: 0.793 nm^-1
mean free path: 1.043 nm
kF times mean free path: 0.827 (no unit)
temperature: 300 K
thermal energy kT: 0.0259 eV
sharp-level second-subband share: 0.35 percent
barrier height: 2.0 eV
first spacing, finite barriers: 0.1777 eV
relative permittivity: 9.0 (no unit)
surface field of gate charge: 2.011 MV/cm
first spacing, Hartree, hard walls: 0.2221 eV
band bending across film, hard walls: 0.3941 eV
charge centroid from gate side: 1.963 nm
first spacing, Hartree, barriers: 0.1787 eV
nonparabolicity: 0.50 eV^-1
first spacing, nonparabolic: 0.1930 eV
transport mass, nonparabolic: 0.2358 m0
Gamma, nonparabolic: 0.2455 eV
ratio, nonparabolic: 1.272 (no unit)
thickness variation: +/- 0.25 nm
first spacing, thinner film: 0.2500 eV
first spacing, thicker film: 0.2046 eV
```
